# Why zero-point motion destroys ferroelectric order in shallow wells: verification in Python

```python
"""Zero-point suppression of ferroelectric order in coupled quartic wells.

Uniform energy per cell: V(u) = -A u^2/2 + b u^4/4, minima +-u0, depth D,
well-bottom frequency omega = sqrt(2A/M), total intercell coupling J (hbar = 1).
One cell among unpolarised neighbours feels V(u) + J u^2/2.
Result under test: mean-field order at T = 0 needs J*chi0 > 1, with limits
  strong coupling: D/omega > 3/(8 sqrt(j)),  j = 2J/A
  weak coupling:   2 J u0^2 > Delta = 16 D sqrt(2 kappa/pi) exp(-4/(3 kappa)).
Scaled variables: x = u/u0, energies in D, kappa = omega/(4D).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ive

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
AMU = const.atomic_mass / const.m_e
KB = const.k / const.e

# Rough round parameters in the regime of titanate perovskites
mass_u, quartic_eV, coupling_eV = 24.0, 160.0, 5.0
depth_eV = {"shallow": 0.001, "deep": 0.020}
charge_e, cell_edge = 7.0, 4.0
M = mass_u * AMU
b = quartic_eV / HARTREE * BOHR**4
J0 = coupling_eV / HARTREE * BOHR**2


def well(depth, J=J0):
    """Depth in eV -> A, u0, omega in atomic units, and kappa, j."""
    D = depth / HARTREE
    A = np.sqrt(4 * b * D)
    omega = np.sqrt(2 * A / M)
    return A, np.sqrt(A / b), omega, omega / (4 * D), 2 * J / A


def cell_matrices(kappa, j, n=90):
    """Scaled cell Hamiltonian and x in an oscillator basis."""
    s = np.sqrt(kappa / np.sqrt(j + 4))
    a = np.diag(np.sqrt(np.arange(1.0, n + 4)), 1)
    x = s * (a + a.T) / np.sqrt(2)
    d = (a - a.T) / (np.sqrt(2) * s)
    x2 = x @ x
    h = -kappa**2 * d @ d + x2 @ x2 + (j - 2) * x2
    return h[:n, :n], x[:n, :n]


def order_strength(kappa, j, theta=0.0):
    """J*chi0 from the sum over states; theta = kT/D."""
    h, x = cell_matrices(kappa, j)
    E, V = eigh(h)
    X = V.T @ x @ V
    if theta == 0.0:
        return 2 * j * 2 * np.sum(X[0, 1:]**2 / (E[1:] - E[0]))
    p = np.exp(-(E - E[0]) / theta)
    p /= p.sum()
    gap = E[None, :] - E[:, None]
    np.fill_diagonal(gap, 1.0)
    return 2 * j * np.sum(X**2 * (p[:, None] - p[None, :]) / gap)


def classical_strength(j, theta):
    x = np.linspace(-8, 8, 8001)
    v = x**4 + (j - 2) * x**2
    w = np.exp(-(v - v.min()) / theta)
    return 2 * j * np.sum(w * x**2) / np.sum(w) / theta


def pair_strength(kappa, j, keep=12):
    """Two neighbours treated exactly, the other five of each in mean field."""
    h, x = cell_matrices(kappa, j)
    E, V = eigh(h)
    x = (V.T @ x @ V)[:keep, :keep]
    one, e = np.eye(keep), np.diag(E[:keep])
    H = np.kron(e, one) + np.kron(one, e) - j / 3 * np.kron(x, x)
    X = np.kron(x, one) + np.kron(one, x)
    E2, V2 = eigh(H)
    amp = V2.T @ (X @ V2[:, 0])
    return 5 / 6 * 2 * j * np.sum(amp[1:]**2 / (E2[1:] - E2[0]))


def vector_strength(kappa, j, n=1500):
    """Three-component isotropic well, radial grid, response in l = 1."""
    rmax = 8 * np.sqrt(kappa / np.sqrt(j + 4)) + 1
    step = rmax / (n + 1)
    r = step * np.arange(1, n + 1)
    t = kappa**2 / step**2
    diag = 2 * t + r**4 + (j - 2) * r**2
    off = -t * np.ones(n - 1)
    E, g = eigh_tridiagonal(diag, off, select="i", select_range=(0, 0))
    source = r * g[:, 0]
    band = np.zeros((3, n))
    band[0, 1:] = off
    band[1] = diag + 2 * kappa**2 / r**2 - E[0]
    band[2, :-1] = off
    return 2 * j * 2 / 3 * source @ solve_banded((1, 1), band, source)


def critical_kappa(j, strength=order_strength):
    return brentq(lambda k: strength(k, j) - 1, 0.08, 2 * np.sqrt(j) + 1)


def critical_depth(strength=order_strength, J=J0):
    """Critical depth in eV at fixed b, J and M."""
    f = lambda y: strength(*well(np.exp(y), J)[3:]) - 1
    return np.exp(brentq(f, np.log(1e-4), np.log(0.02)))


def splitting_formula(kappa):
    return 16 * np.sqrt(2 * kappa / np.pi) * np.exp(-4 / (3 * kappa))


print(f"mass {mass_u:.0f} u; quartic b {quartic_eV:.0f} eV/A^4; "
      f"coupling J {coupling_eV:.1f} eV/A^2")

# Both example wells: criterion against a real-space grid and an energy scan
strength, moment = {}, {}
for name, depth in depth_eV.items():
    A, u0, omega, kappa, j = well(depth)
    strength[name] = order_strength(kappa, j)
    u = np.linspace(-0.6, 0.6, 2401) / BOHR
    du = u[1] - u[0]
    field = 1e-3 * J0 * u0
    pot = (J0 - A) * u**2 / 2 + b * u**4 / 4 - field * u
    _, g = eigh_tridiagonal(pot + 1 / (M * du**2),
                            -np.ones(u.size - 1) / (2 * M * du**2),
                            select="i", select_range=(0, 0))
    grid_value = J0 * np.sum(u * g[:, 0]**2) / field
    assert abs(grid_value / strength[name] - 1) < 2e-3

    h, x = cell_matrices(kappa, j)

    def product_state(f):
        v = eigh(h - f * x, subset_by_index=[0, 0])[1][:, 0]
        m = v @ x @ v
        return m, v @ h @ v - j * m**2

    fields = np.linspace(0, 2.4 * j, 61)
    scan = np.array([product_state(f) for f in fields])
    ratio = scan[1:, 0] / fields[1:]
    assert np.all(np.diff(ratio) < 0)
    if strength[name] > 1:
        m = brentq(lambda y: product_state(2 * j * y)[0] - y, 0.05, 1.3)
        assert product_state(2 * j * m)[1] <= scan[:, 1].min() + 1e-9
        assert scan[:, 1].argmin() > 0
    else:
        m = 0.0
        assert scan[:, 1].argmin() == 0
    moment[name] = m * u0 * BOHR
    print(f"{name}: depth D {depth:.4f} eV; minimum u0 {u0*BOHR:.4f} A; "
          f"curvature A {A*HARTREE/BOHR**2:.3f} eV/A^2")
    print(f"{name}: omega {omega*HARTREE:.4f} eV; omega/2 "
          f"{omega*HARTREE/2:.4f} eV; D/omega {1/(4*kappa):.3f}; j {j:.2f}")
    print(f"{name}: J*chi0 {strength[name]:.4f}; "
          f"mean displacement {moment[name]:.4f} A")
assert strength["shallow"] < 1 < strength["deep"]

to_P = charge_e * const.e * 1e-10 / (cell_edge * 1e-10)**3 * 100
print(f"effective charge {charge_e:.0f} e; cell edge {cell_edge:.1f} A")
print(f"deep: polarisation {moment['deep']*to_P:.1f} uC/cm2; without "
      f"zero-point motion {well(0.020)[1]*BOHR*to_P:.1f} uC/cm2")

# Zero-point spread and critical depth
spread = 1 / (2 * np.sqrt(M * J0))
gauss_depth = 9 * b / (16 * M * J0) * HARTREE
crit = critical_depth()
crit_half_omega = well(crit)[2] * HARTREE / 2
assert abs(gauss_depth / crit - 1) < 0.25
assert crit < crit_half_omega
print(f"zero-point <u^2> at threshold, Gaussian: {spread*BOHR**2:.5f} A^2")
print(f"sqrt(3<u^2>), to compare with u0: {np.sqrt(3*spread)*BOHR:.4f} A")
print(f"critical depth: Gaussian {gauss_depth:.5f} eV; "
      f"mean field {crit:.5f} eV")
print(f"omega/2 at the mean-field critical depth: {crit_half_omega:.4f} eV")

# Cause: the same shallow well with a greater mass, or a greater coupling
A, u0, omega, kappa, j = well(depth_eV["shallow"])
mass_factor = (kappa / critical_kappa(j))**2
j_needed = brentq(lambda q: order_strength(kappa, q) - 1, j, 400)
assert mass_factor > 1 and j_needed > j
print(f"shallow: orders if mass is multiplied by {mass_factor:.2f}")
print(f"shallow: orders at fixed V if J exceeds "
      f"{j_needed*A/2*HARTREE/BOHR**2:.1f} eV/A^2")

# Strong-coupling limit, one and three components
for strength_fn, count in ((order_strength, 3), (vector_strength, 5)):
    errors = [abs(critical_kappa(q, strength_fn) * count
                  / (2 * np.sqrt(q)) - 1) for q in (50.0, 200.0)]
    assert errors[1] < errors[0] and errors[1] < 0.01

# Weak-coupling limit: tunnel splitting and threshold
print("tunnel splitting of an isolated well, in units of omega:")
for depth_ratio in (1, 2, 3):
    k = 1 / (4 * depth_ratio)
    E = eigh(cell_matrices(k, 0.0)[0], eigvals_only=True)
    exact = E[1] - E[0]
    if depth_ratio > 1:
        assert abs(exact / splitting_formula(k) - 1) < k
    print(f"  D/omega {depth_ratio}: diagonalised {exact/(4*k):.3e}; "
          f"formula {splitting_formula(k)/(4*k):.3e}")
weak_j = 1e-4
k_formula = brentq(lambda k: splitting_formula(k) - 4 * weak_j, 0.05, 0.5)
assert abs(k_formula / critical_kappa(weak_j) - 1) < 0.02

print("threshold D/omega against j (strong-coupling formula in brackets):")
thresholds = []
for q in (1e-4, 0.01, 0.1, 1.0, 3.0, 10.0, 100.0):
    thresholds.append(1 / (4 * critical_kappa(q)))
    print(f"  j {q:g}: {thresholds[-1]:.4f} ({3/(8*np.sqrt(q)):.4f})")
assert np.all(np.diff(thresholds) < 0)
print(f"  weak-coupling formula at j {weak_j:g}: {1/(4*k_formula):.4f}")

# Temperature: classical and quantum transition temperatures
for name, depth in depth_eV.items():
    kappa, j = well(depth)[3:]
    t_cl = brentq(lambda t: classical_strength(j, t) - 1, 0.05, 60)
    text = f"{name}: transition, classical {t_cl*depth/KB:.0f} K; quantum "
    if name == "deep":
        t_q = brentq(lambda t: order_strength(kappa, j, t) - 1, 0.05, 6)
        assert t_q < t_cl
        text += f"{t_q*depth/KB:.0f} K"
    else:
        assert all(order_strength(kappa, j, t) < 1 for t in (1, 5, 20, 50))
        text += "none"
    print(text)

# Neglected effects: correlations, three components, uncertain coupling
k = (np.arange(60) + 0.5) * np.pi / 60
c = np.cos(k)
gamma = (c[:, None, None] + c[None, :, None] + c[None, None, :]) / 3
lattice = np.mean(1 / np.sqrt(1 - gamma))
bessel = 2 / np.sqrt(np.pi) * quad(lambda y: ive(0, y * y / 3)**3,
                                   0, np.inf, limit=200)[0]
assert abs(lattice / bessel - 1) < 2e-3
pair = critical_depth(pair_strength)
vector = critical_depth(vector_strength)
both = vector * bessel**2
assert crit < pair and crit < vector
assert depth_eV["shallow"] < crit and both < depth_eV["deep"]
print(f"critical depth, exact pair of cells: {pair:.5f} eV")
print(f"lattice factor on <u^2>: {bessel:.4f}; on depth: {bessel**2:.3f}")
print(f"critical depth, three components: {vector:.5f} eV")
print(f"critical depth, three components and lattice factor: {both:.5f} eV")
for factor in (0.5, 2.0):
    print(f"critical depth at J {factor*coupling_eV:.1f} eV/A^2: "
          f"{critical_depth(J=factor*J0):.5f} eV")
print("tests ok")
```

Running it gives:

```
mass 24 u; quartic b 160 eV/A^4; coupling J 5.0 eV/A^2
shallow: depth D 0.0010 eV; minimum u0 0.0707 A; curvature A 0.800 eV/A^2
shallow: omega 0.0167 eV; omega/2 0.0083 eV; D/omega 0.060; j 12.50
shallow: J*chi0 0.9103; mean displacement 0.0000 A
deep: depth D 0.0200 eV; minimum u0 0.1495 A; curvature A 3.578 eV/A^2
deep: omega 0.0353 eV; omega/2 0.0177 eV; D/omega 0.567; j 2.80
deep: J*chi0 1.6253; mean displacement 0.1268 A
effective charge 7 e; cell edge 4.0 A
deep: polarisation 22.2 uC/cm2; without zero-point motion 26.2 uC/cm2
zero-point <u^2> at threshold, Gaussian: 0.00295 A^2
sqrt(3<u^2>), to compare with u0: 0.0941 A
critical depth: Gaussian 0.00314 eV; mean field 0.00284 eV
omega/2 at the mean-field critical depth: 0.0108 eV
shallow: orders if mass is multiplied by 2.94
shallow: orders at fixed V if J exceeds 15.3 eV/A^2
tunnel splitting of an isolated well, in units of omega:
  D/omega 1: diagonalised 2.392e-02; formula 3.082e-02
  D/omega 2: diagonalised 1.895e-04; formula 2.104e-04
  D/omega 3: diagonalised 1.164e-06; formula 1.244e-06
threshold D/omega against j (strong-coupling formula in brackets):
  j 0.0001: 1.7623 (37.5000)
  j 0.01: 0.9634 (3.7500)
  j 0.1: 0.6016 (1.1859)
  j 1: 0.3009 (0.3750)
  j 3: 0.1952 (0.2165)
  j 10: 0.1141 (0.1186)
  j 100: 0.0373 (0.0375)
  weak-coupling formula at j 0.0001: 1.7615
shallow: transition, classical 105 K; quantum none
deep: transition, classical 559 K; quantum 532 K
critical depth, exact pair of cells: 0.00289 eV
lattice factor on <u^2>: 1.1154; on depth: 1.244
critical depth, three components: 0.00792 eV
critical depth, three components and lattice factor: 0.00985 eV
critical depth at J 2.5 eV/A^2: 0.00504 eV
critical depth at J 10.0 eV/A^2: 0.00151 eV
tests ok
```
